# Why a Richardson intercept does not directly give the Richardson constant: test program

```python
# Result under test: if a Schottky barrier obeys phi(T) = phi0 - alpha*T, then a
# Richardson plot, ln(J0/T^2) against 1/T, has slope -phi0/k and an intercept that
# gives A_app = A_star*exp(alpha/k), not the Richardson constant A_star itself.
# J0: saturation current density (A/cm2); T: temperature (K); phi: barrier (eV);
# alpha: fall of the barrier per kelvin (eV/K); k: Boltzmann constant (eV/K here).
# Currents come from a k-space integral of the electron flux over six Si valleys.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid

q, m0, hbar, h = const.e, const.m_e, const.hbar, const.h
k_J = const.k
k_eV = k_J / q

# Rough silicon parameters and round example parameters
m_long, m_trans = 0.92, 0.19          # electron masses / m0
eps = 11.7 * const.epsilon_0          # F/m
gap0, varshni_a, varshni_b = 1.17, 4.73e-4, 636.0   # eV, eV/K, K
alpha = 0.2e-3                        # eV/K
phi_300 = 0.65                        # eV
phi0 = phi_300 + alpha * 300.0
doping = 1e16                         # cm^-3
mobility_300, mobility_power = 1200.0, -2.2         # cm2/Vs, exponent of T/300
spread = 0.030                        # eV, Gaussian barrier spread
temps = np.linspace(250.0, 350.0, 11)

# Quadrature in scaled wavevectors u_i = hbar*k_i/sqrt(2*m_i*kT), split at u = 0
nodes, weights = np.polynomial.legendre.leggauss(24)
half_u, half_w = 3.0 * (nodes + 1.0), 3.0 * weights
u = np.concatenate([-half_u[::-1], half_u])
w = np.concatenate([half_w[::-1], half_w])
ux, uy, uz = np.meshgrid(u, u, u, indexing="ij")
w3 = w[:, None, None] * w[None, :, None] * w[None, None, :]
u_squared = ux**2 + uy**2 + uz**2


def emitted_current(T, phi, normal=(1.0, 0.0, 0.0)):
    """One-way Fermi-Dirac flux along the normal, in A/cm2, all six valleys."""
    kT = k_J * T
    occupation = 1.0 / (np.exp(phi / (k_eV * T) + u_squared) + 1.0)
    total = 0.0
    for axis in range(3):
        mass = np.full(3, m_trans * m0)
        mass[axis] = m_long * m0
        speed = np.sqrt(2.0 * kT / mass)
        v_n = (normal[0] * speed[0] * ux + normal[1] * speed[1] * uy
               + normal[2] * speed[2] * uz)
        volume = np.prod(np.sqrt(2.0 * mass * kT) / hbar)
        one_way = 0.5 * np.sum(w3 * np.abs(v_n) * occupation) * volume
        total += 2.0 * q * 2.0 / (2.0 * np.pi)**3 * one_way
    return total / 1e4


def currents(T_list, barrier):
    return np.array([emitted_current(T, barrier(T)) for T in T_list])


def richardson_fit(T_list, J):
    """Activation energy (eV), apparent constant (A/cm2K2), worst residual."""
    y = np.log(J / T_list**2)
    slope, intercept = np.polyfit(1.0 / T_list, y, 1)
    residual = np.max(np.abs(y - slope / T_list - intercept))
    return -slope * k_eV, np.exp(intercept), residual


def intercept_factor(T_list, log_factor):
    """Change of the fitted constant when J0 is multiplied by exp(log_factor)."""
    return np.exp(np.polyfit(1.0 / T_list, log_factor, 1)[1])


def falling_barrier(T):
    return phi0 - alpha * T


# Richardson constants from the masses, tested against the flux integral
A_free = 4.0 * np.pi * q * m0 * k_J**2 / h**3 / 1e4
A_100 = A_free * (2 * m_trans + 4 * np.sqrt(m_long * m_trans))
A_111 = A_free * 6 / np.sqrt(3) * np.sqrt(m_trans**2 + 2 * m_trans * m_long)
boltzmann = 300.0**2 * np.exp(-phi_300 / (k_eV * 300.0))
n111 = np.ones(3) / np.sqrt(3)
assert abs(emitted_current(300.0, phi_300) / boltzmann / A_100 - 1) < 1e-5
# oblique kink of |v_n| on the grid limits this one
assert abs(emitted_current(300.0, phi_300, n111) / boltzmann / A_111 - 1) < 5e-3

# Main result, with a constant and a rising barrier as controls
J_main = currents(temps, falling_barrier)
E_fit, A_fit, residual = richardson_fit(temps, J_main)
inflation = np.exp(alpha / k_eV)
assert abs(A_fit / A_100 / inflation - 1) < 1e-4
assert abs(E_fit - phi0) < 1e-5
assert residual < 1e-6
assert 9.0 < A_fit / A_100 < 11.0
J_const = currents(temps, lambda T: phi0)
E_const, A_const, _ = richardson_fit(temps, J_const)
assert abs(A_const / A_100 - 1) < 1e-4
J_rise = currents(temps, lambda T: phi_300 + alpha * (T - 300.0))
E_rise, A_rise, _ = richardson_fit(temps, J_rise)
assert abs(A_rise / A_100 * inflation - 1) < 1e-4
# Independence of the temperature range and of the barrier height
hot = np.linspace(400.0, 500.0, 6)
_, A_hot, _ = richardson_fit(hot, currents(hot, lambda T: 0.9 - alpha * T))
assert abs(A_hot / A_fit - 1) < 1e-4
# A constant barrier with an inflated constant gives the same data
assert np.max(np.abs(J_const * inflation / J_main - 1)) < 1e-6

# Reading the barrier at 300 K, rightly and wrongly
J_300 = emitted_current(300.0, phi_300)
phi_back = k_eV * 300.0 * np.log(A_100 * 300.0**2 / J_300)
assert abs(phi_back - phi_300) < 1e-5
J_wrong = A_100 * temps**2 * np.exp(-E_fit / (k_eV * temps))
shortfall = J_main / J_wrong
assert np.max(np.abs(shortfall / inflation - 1)) < 1e-3


# Curved barrier: a share of the Varshni gap change is taken up by the barrier
def gap(T):
    return gap0 - varshni_a * T**2 / (T + varshni_b)


gap_slope = (gap(300.5) - gap(299.5)) / 1.0
near_300 = np.linspace(298.0, 302.0, 5)
pinning = []
for share in (0.0, 2.0 / 3.0, 1.0):
    def pinned(T, s=share):
        return phi_300 + s * (gap(T) - gap(300.0))
    E_loc, A_loc, _ = richardson_fit(near_300, currents(near_300, pinned))
    assert abs(A_loc / A_100 / np.exp(-share * gap_slope / k_eV) - 1) < 3e-3
    assert abs(E_loc - (phi_300 - 300.0 * share * gap_slope)) < 2e-4
    _, A_wide, res_wide = richardson_fit(temps, currents(temps, pinned))
    pinning.append((share, -share * gap_slope, A_loc / A_100,
                    A_wide / A_100, res_wide))

# Rough separate estimates of neglected effects (SI inside, depletion approximation).
# Tunnelling is taken through a sharp barrier, without the image-force rounding.
# The diffusion law is only formal here: the barrier falls by kT within about 7 nm
# at 300 K, less than the mean free path of some tens of nanometres.
N_SI = doping * 1e6
mass_dos = (36.0 * m_long * m_trans**2)**(1 / 3) * m0
N_c = 2.0 * (mass_dos * k_J * temps / (2 * np.pi * hbar**2))**1.5
V_T = k_eV * temps
bending = falling_barrier(temps) - V_T * np.log(N_c / N_SI)
width = np.sqrt(2 * eps * bending / (q * N_SI))
field = 2 * bending / width
lowering = np.sqrt(q * field / (4 * np.pi * eps))
f_image = intercept_factor(temps, lowering / V_T)


def wkb_shape(e):
    """Integral of sqrt(y^2 - e) from sqrt(e) to 1 for the parabolic barrier."""
    r = np.sqrt(1 - e)
    return 0.5 * (r - e * np.log((1 + r) / np.sqrt(e)))


shape_check = quad(lambda y: np.sqrt(max(y * y - 0.3, 0.0)), np.sqrt(0.3), 1.0)[0]
assert abs(shape_check - wkb_shape(0.3)) < 1e-6

depth = np.linspace(0.0, 1.0 - 1e-9, 8001)
position = np.linspace(0.0, 1.0, 8001)
tunnel_gain = np.empty_like(temps)
v_diffusion = np.empty_like(temps)
for i, T in enumerate(temps):
    wave = np.sqrt(2 * m_trans * m0 * q * bending[i]) / hbar
    action = 2 * wave * width[i] * wkb_shape(1.0 - depth)
    weight = np.exp(bending[i] * depth / V_T[i] - action)
    tunnel_gain[i] = 1 + bending[i] / V_T[i] * trapezoid(weight, depth)
    mobility = mobility_300 * (T / 300.0)**mobility_power * 1e-4
    drop = bending[i] * (1 - (1 - position)**2)
    path = width[i] * trapezoid(np.exp(-drop / V_T[i]), position)
    v_diffusion[i] = mobility * V_T[i] / path
f_tunnel = intercept_factor(temps, np.log(tunnel_gain))
v_emission = A_100 * 1e4 * temps**2 / (q * N_c)
f_diffusion = intercept_factor(temps, -np.log(1 + v_emission / v_diffusion))
f_three = f_image * f_tunnel * f_diffusion

gh_x, gh_w = np.polynomial.hermite.hermgauss(40)


def log_patch_average(T_list):
    shifts = np.sqrt(2.0) * spread * gh_x
    boost = np.exp(-shifts[None, :] / (k_eV * T_list[:, None]))
    return np.log(boost @ gh_w / np.sqrt(np.pi))


f_spread = intercept_factor(temps, log_patch_average(temps))
f_spread_300 = intercept_factor(near_300, log_patch_average(near_300))
assert abs(f_spread_300 / np.exp(-0.5 * (spread / (k_eV * 300))**2) - 1) < 2e-3
_, A_offset, _ = richardson_fit(temps + 1.0, J_main)
f_thermometer = A_offset / A_fit
assert inflation * f_three > 3.0   # inflation outlives the product of the three rough estimates

mid = 5
assert temps[mid] == 300.0
print(f"Boltzmann constant: {k_eV*1e3:.5f} meV/K")
print(f"barrier fall alpha: {alpha*1e3:.2f} meV/K")
print(f"alpha/k: {alpha/k_eV:.3f}")
print(f"exp(alpha/k): {inflation:.2f}")
print(f"alpha for exactly tenfold: {k_eV*np.log(10)*1e3:.4f} meV/K")
print(f"masses long, trans: {m_long:.2f}, {m_trans:.2f} m0")
print(f"free-electron constant A0: {A_free:.1f} A/cm2K2")
print(f"true constant, Si(100): {A_100:.1f} A/cm2K2")
print(f"true constant, Si(111): {A_111:.1f} A/cm2K2")
print(f"temperature range: {temps[0]:.0f} to {temps[-1]:.0f} K")
for i in (0, mid, 10):
    print(f"T = {temps[i]:.0f} K: barrier {falling_barrier(temps[i]):.3f} eV, "
          f"J0 {J_main[i]:.3e} A/cm2, ln(J0/T^2) "
          f"{np.log(J_main[i]/temps[i]**2):.3f}")
print(f"barrier extrapolated to 0 K: {phi0:.3f} eV")
print(f"fit: activation energy {E_fit:.4f} eV")
print(f"fit: apparent constant {A_fit:.0f} A/cm2K2")
print(f"fit: apparent/true {A_fit/A_100:.2f}")
print(f"fit: worst residual in ln below 1e-6: {residual < 1e-6}")
print(f"control, constant barrier: apparent/true {A_const/A_100:.3f}")
print(f"control, rising barrier: apparent/true {A_rise/A_100:.4f}, "
      f"energy {E_rise:.3f} eV")
print(f"barrier at 300 K from J0 and true constant: {phi_back:.4f} eV")
print(f"true J0 / J0 from slope energy and true constant: {shortfall[mid]:.2f}")
print(f"Varshni: {gap0:.2f} eV, {varshni_a*1e3:.3f} meV/K, {varshni_b:.0f} K")
print(f"gap slope at 300 K: {gap_slope*1e3:.4f} meV/K")
for share, fall, local, wide, res in pinning:
    print(f"gap share {share:.2f}: fall {fall*1e3:.3f} meV/K, apparent/true "
          f"{local:.2f} near 300 K, {wide:.2f} full range, residual {res:.4f}")
print(f"doping: {doping:.1e} cm^-3")
print(f"doping / band density of states, 300 K: {N_SI/N_c[mid]:.2e}")
print(f"band bending, 300 K: {bending[mid]:.3f} eV")
print(f"depletion width, 300 K: {width[mid]*1e9:.0f} nm")
print(f"peak field, 300 K: {field[mid]/1e8:.4f} MV/cm")
print(f"image-force lowering, 300 K: {lowering[mid]*1e3:.1f} meV")
print(f"tunnelling gain in J0, 300 K: {tunnel_gain[mid]:.2f}")
print(f"mobility: {mobility_300:.0f} cm2/Vs at 300 K, power {mobility_power}")
print(f"emission velocity, 300 K: {v_emission[mid]*100:.2e} cm/s")
print(f"formal diffusion velocity, 300 K: {v_diffusion[mid]*100:.2e} cm/s")
print(f"intercept factor, image force: {f_image:.2f}")
print(f"intercept factor, tunnelling: {f_tunnel:.2f}")
print(f"intercept factor, diffusion law outside its range: {f_diffusion:.2f}")
print(f"intercept factor, formal product of these three: {f_three:.2f}")
print(f"apparent/true with this formal product: {inflation*f_three:.1f}")
print(f"intercept factor, {spread*1e3:.0f} meV spread: {f_spread:.2f}")
print(f"intercept factor, thermometer 1 K high: {f_thermometer:.2f}")
print("finished without a failed check")
```

Output:

```
Boltzmann constant: 0.08617 meV/K
barrier fall alpha: 0.20 meV/K
alpha/k: 2.321
exp(alpha/k): 10.18
alpha for exactly tenfold: 0.1984 meV/K
masses long, trans: 0.92, 0.19 m0
free-electron constant A0: 120.2 A/cm2K2
true constant, Si(100): 246.6 A/cm2K2
true constant, Si(111): 258.5 A/cm2K2
temperature range: 250 to 350 K
T = 250 K: barrier 0.660 eV, J0 7.637e-07 A/cm2, ln(J0/T^2) -25.128
T = 300 K: barrier 0.650 eV, J0 2.672e-04 A/cm2, ln(J0/T^2) -19.635
T = 350 K: barrier 0.640 eV, J0 1.839e-02 A/cm2, ln(J0/T^2) -15.712
barrier extrapolated to 0 K: 0.710 eV
fit: activation energy 0.7100 eV
fit: apparent constant 2512 A/cm2K2
fit: apparent/true 10.18
fit: worst residual in ln below 1e-6: True
control, constant barrier: apparent/true 1.000
control, rising barrier: apparent/true 0.0982, energy 0.590 eV
barrier at 300 K from J0 and true constant: 0.6500 eV
true J0 / J0 from slope energy and true constant: 10.18
Varshni: 1.17 eV, 0.473 meV/K, 636 K
gap slope at 300 K: -0.2546 meV/K
gap share 0.00: fall 0.000 meV/K, apparent/true 1.00 near 300 K, 1.00 full range, residual 0.0000
gap share 0.67: fall 0.170 meV/K, apparent/true 7.17 near 300 K, 7.08 full range, residual 0.0093
gap share 1.00: fall 0.255 meV/K, apparent/true 19.19 near 300 K, 18.83 full range, residual 0.0140
doping: 1.0e+16 cm^-3
doping / band density of states, 300 K: 3.64e-04
band bending, 300 K: 0.445 eV
depletion width, 300 K: 240 nm
peak field, 300 K: 0.0371 MV/cm
image-force lowering, 300 K: 21.4 meV
tunnelling gain in J0, 300 K: 1.56
mobility: 1200 cm2/Vs at 300 K, power -2.2
emission velocity, 300 K: 5.05e+06 cm/s
formal diffusion velocity, 300 K: 4.32e+07 cm/s
intercept factor, image force: 0.87
intercept factor, tunnelling: 0.85
intercept factor, diffusion law outside its range: 0.65
intercept factor, formal product of these three: 0.48
apparent/true with this formal product: 4.9
intercept factor, 30 meV spread: 0.50
intercept factor, thermometer 1 K high: 1.10
finished without a failed check
```
